# Does the equilibrium potential minimise the Poisson-Boltzmann functional?: a program that tests the result

```python
"""
Result under test: the standard Poisson-Boltzmann functional of potential
  F[psi] = int( -eps/2 psi'^2 - kT sum_i c_i (exp(-z_i e psi/kT) - 1) ) dx
           + sigma_left psi_left + sigma_right psi_right     (per wall area)
is concave; the equilibrium potential maximises it, and the maximum is the
free energy. psi: potential (V), eps: permittivity, z_i: ion valence,
c_i: reservoir number density, sigma: wall charge density (C/m^2).
The dual functional G of ion densities and displacement D is minimised.
"""
from collections import namedtuple
import numpy as np
from numpy.polynomial import legendre
from scipy import constants as const
from scipy.integrate import simpson, solve_bvp, cumulative_trapezoid
from scipy.optimize import minimize, minimize_scalar

E, KB, EPS0, NA = const.e, const.k, const.epsilon_0, const.N_A
Medium = namedtuple("Medium", "valence bulk eps kT")
rng = np.random.default_rng(7)


def make_medium(valence, millimolar, eps_r, temperature):
    return Medium(np.array(valence, float), np.array(millimolar, float) * NA,
                  eps_r * EPS0, KB * temperature)


def debye_length(m):
    return np.sqrt(m.eps * m.kT / (E**2 * np.sum(m.valence**2 * m.bulk)))


def solve_equilibrium(m, gap, charges=None, wall_potential=None):
    """Solve the differential equation; return x, psi, dpsi/dx."""
    lam = debye_length(m)
    half = gap / (2 * lam)
    strength = np.sum(m.valence**2 * m.bulk)
    X = np.linspace(-half, half, 101)

    def rhs(_, y):
        charge = (m.valence * m.bulk) @ np.exp(-m.valence[:, None] * y[0])
        return np.vstack([y[1], -charge / strength])

    if wall_potential is None:
        left, right = np.array(charges) * E * lam / (m.eps * m.kT)
        even, odd = (left + right) / 2, (right - left) / 2
        guess = np.vstack([
            even * np.cosh(X) / np.sinh(half) + odd * np.sinh(X) / np.cosh(half),
            even * np.sinh(X) / np.sinh(half) + odd * np.cosh(X) / np.cosh(half)])

        def bc(ya, yb):
            return np.array([ya[1] + left, yb[1] - right])
    else:
        u_wall = wall_potential * E / m.kT
        guess = u_wall * np.vstack([np.cosh(X), np.sinh(X)]) / np.cosh(half)

        def bc(ya, yb):
            return np.array([ya[0] - u_wall, yb[0] - u_wall])
    result = solve_bvp(rhs, bc, X, 0.7 * guess, tol=1e-8, max_nodes=20000)
    assert result.success, result.message
    fine = np.linspace(-half, half, 4001)
    u, du = result.sol(fine)
    return fine * lam, u * m.kT / E, du * m.kT / (E * lam)


def densities(psi, m):
    return m.bulk[:, None] * np.exp(-m.valence[:, None] * E * psi / m.kT)


def functional(x, psi, dpsi, m, charges):
    ions = np.sum(densities(psi, m) - m.bulk[:, None], axis=0)
    return (simpson(-m.eps / 2 * dpsi**2 - m.kT * ions, x=x)
            + charges[0] * psi[0] + charges[1] * psi[-1])


def crowded_functional(x, psi, dpsi, m, charges, cell):
    """Bikerman lattice gas; cell is the volume of one site."""
    ions = np.sum(densities(psi, m) - m.bulk[:, None], axis=0)
    return (simpson(-m.eps / 2 * dpsi**2
                    - m.kT / cell * np.log1p(cell * ions), x=x)
            + charges[0] * psi[0] + charges[1] * psi[-1])


def gibbs(x, n, D, m):
    c = m.bulk[:, None]
    mixing = np.sum(n * np.log(n / c) - n + c, axis=0)
    return simpson(D**2 / (2 * m.eps) + m.kT * mixing, x=x)


def random_deviation(x, gap, size, pinned=False):
    """Random smooth deviation of given peak size, and its slope."""
    phase = np.pi * (x / gap + 0.5)
    k = np.arange(1, 7)[:, None]
    a = rng.normal(size=6)
    if pinned:
        eta = a @ np.sin(k * phase)
        slope = a @ (k * np.cos(k * phase)) * np.pi / gap
    else:
        offset, tilt = rng.normal(size=2)
        eta = a @ np.cos(k * phase) + offset + tilt * x / gap
        slope = -a @ (k * np.sin(k * phase)) * np.pi / gap + tilt / gap
    factor = size / np.max(np.abs(eta))
    return eta * factor, slope * factor


def midplane_pressure(psi, m):
    middle = psi[len(psi) // 2]
    return m.kT * np.sum(m.bulk * (np.exp(-m.valence * E * middle / m.kT) - 1))


# Example parameters: rough typical values for silica facing silica
T, EPS_R, SALT, GAP, SIGMA = 298.15, 78.4, 10.0, 10e-9, -0.02
medium = make_medium([1, -1], [SALT, SALT], EPS_R, T)
walls = (SIGMA, SIGMA)
thermal = medium.kT / E
x, psi, dpsi = solve_equilibrium(medium, GAP, walls)
F_eq = functional(x, psi, dpsi, medium, walls)

# Variations about equilibrium, also for a 2:1 salt between unequal walls
other = make_medium([2, -1], [5.0, 10.0], EPS_R, T)
other_walls, other_gap = (-0.02, 0.01), 8e-9
other_solution = solve_equilibrium(other, other_gap, other_walls)
cases = [(medium, walls, GAP, (x, psi, dpsi)),
         (other, other_walls, other_gap, other_solution)]
for m, q, gap, (xs, p, dp) in cases:
    F0 = functional(xs, p, dp, m, q)
    n = densities(p, m)
    for _ in range(12):
        eta, slope = random_deviation(xs, gap, m.kT / E)
        t = 1e-3
        plus = functional(xs, p + t * eta, dp + t * slope, m, q)
        minus = functional(xs, p - t * eta, dp - t * slope, m, q)
        # cubic terms of the central difference are of relative size t^2
        assert abs(plus - minus) / (2 * t) < 1e-5 * 0.02 * m.kT / E
        numeric = (plus + minus - 2 * F0) / t**2
        weight = (m.valence * E)**2 @ n / m.kT
        formula = -simpson(m.eps * slope**2 + weight * eta**2, x=xs)
        assert numeric < 0 and abs(numeric / formula - 1) < 1e-5
        # large deviations: exact drop, no truncation
        big, big_slope = 3 * eta, 3 * slope
        drop = functional(xs, p + big, dp + big_slope, m, q) - F0
        zh = m.valence[:, None] * E * big / m.kT
        exact = -simpson(m.eps / 2 * big_slope**2
                         + m.kT * np.sum(n * (np.exp(-zh) - 1 + zh), axis=0),
                         x=xs)
        assert drop < 0 and abs(drop / exact - 1) < 1e-6
    # concavity also away from equilibrium
    for _ in range(6):
        base, base_slope = random_deviation(xs, gap, 2 * m.kT / E)
        eta, slope = random_deviation(xs, gap, m.kT / E)
        ends = [functional(xs, base + s * eta, base_slope + s * slope, m, q)
                for s in (-1, 0, 1)]
        assert ends[0] + ends[2] < 2 * ends[1]

# Maximisation from function values alone, starting at zero potential
degree = 12
scaled_x = x / (GAP / 2)
basis = legendre.legvander(scaled_x, degree)
basis_slope = legendre.legval(
    scaled_x, legendre.legder(np.eye(degree + 1))).T / (GAP / 2)
energy_unit = abs(SIGMA) * thermal


def negative_F(a):
    return -functional(x, basis @ a * thermal, basis_slope @ a * thermal,
                       medium, walls) / energy_unit


search = minimize(negative_F, np.zeros(degree + 1), method="BFGS",
                  jac="3-point", options={"gtol": 1e-7, "maxiter": 500})
F_search = -search.fun * energy_unit
search_error = np.max(np.abs(basis @ search.x * thermal - psi))
assert search_error < 5e-5
assert abs(F_search / F_eq - 1) < 1e-5 and F_search < F_eq * (1 + 1e-7)

# Values along the ray s * psi
factors = [0.0, 0.5, 1.0, 1.5, 2.0]
ray = [functional(x, s * psi, s * dpsi, medium, walls) for s in factors]
assert np.argmax(ray) == 2
assert functional(x, 4 * psi, 4 * dpsi, medium, walls) < 10 * min(ray) < 0

# A definite deviation: 10 mV cosine with one period across the gap
wave = 0.010 * np.cos(2 * np.pi * x / GAP)
wave_slope = -0.010 * 2 * np.pi / GAP * np.sin(2 * np.pi * x / GAP)
wave_drop = functional(x, psi + wave, dpsi + wave_slope, medium, walls) - F_eq
wave_field = -simpson(medium.eps / 2 * wave_slope**2, x=x)
wave_ions = -simpson(E**2 * densities(psi, medium).sum(axis=0)
                     * wave**2 / (2 * medium.kT), x=x)
assert abs((wave_field + wave_ions) / wave_drop - 1) < 0.1

# Dual functional: equality at equilibrium, minimum there, gap identity
n_eq = densities(psi, medium)
z_col = medium.valence[:, None]


def displacement(n):
    return SIGMA + cumulative_trapezoid(E * np.sum(z_col * n, axis=0), x,
                                        initial=0)


D_eq = displacement(n_eq)
assert abs(D_eq[-1] + SIGMA) < 1e-5 * abs(SIGMA)
G_eq = gibbs(x, n_eq, D_eq, medium)
assert abs(G_eq / F_eq - 1) < 1e-5  # trapezoid error of D
for amplitude in (-0.4, 0.2, 0.6):
    trial = n_eq * (1 + amplitude * np.sin(2 * np.pi * x / GAP))
    assert gibbs(x, trial, displacement(trial), medium) > G_eq * (1 + 1e-4)

u_uniform = np.arcsinh(SIGMA / (E * GAP * medium.bulk[0]))
n_uniform = densities(np.full_like(x, u_uniform * thermal), medium)
D_uniform = -2 * SIGMA * x / GAP
assert np.max(np.abs(displacement(n_uniform) - D_uniform)) < 1e-9 * abs(SIGMA)
upper = gibbs(x, n_uniform, D_uniform, medium)
half_psi, half_slope = 0.5 * psi, 0.5 * dpsi
n_half = densities(half_psi, medium)
gap_formula = simpson(
    (D_uniform + medium.eps * half_slope)**2 / (2 * medium.eps)
    + medium.kT * np.sum(n_uniform * np.log(n_uniform / n_half)
                         - n_uniform + n_half, axis=0), x=x)
gap_direct = upper - functional(x, half_psi, half_slope, medium, walls)
assert abs(gap_direct / gap_formula - 1) < 1e-7

parabola = SIGMA * x**2 / (medium.eps * GAP)
parabola_slope = 2 * SIGMA * x / (medium.eps * GAP)
best = minimize_scalar(
    lambda s: -functional(x, s + parabola, parabola_slope, medium, walls)
    / energy_unit, bounds=(-0.2, 0.2), method="bounded",
    options={"xatol": 1e-9})
lower = -best.fun * energy_unit
assert lower < F_eq < upper

# The maximum is the free energy: charging work and force on the walls
nodes, weights = np.polynomial.legendre.leggauss(10)
charging = 0.0
for f, w in zip((nodes + 1) / 2, weights / 2):
    p = solve_equilibrium(medium, GAP, (f * SIGMA, f * SIGMA))[1]
    charging += w * SIGMA * (p[0] + p[-1])
assert abs(charging / F_eq - 1) < 1e-5


def maximum_at(gap=GAP, sigma=SIGMA):
    q = (sigma, sigma)
    return functional(*solve_equilibrium(medium, gap, q), medium, q)


pressure = midplane_pressure(psi, medium)
step = 0.002 * GAP
force = -(maximum_at(GAP + step) - maximum_at(GAP - step)) / (2 * step)
assert pressure > 0 and abs(force / pressure - 1) < 1e-4
assert (maximum_at(sigma=1.1 * SIGMA) + maximum_at(sigma=0.9 * SIGMA)
        > 2 * F_eq)  # convex in wall charge after maximising over psi

# Fixed wall potential: no wall-charge term, deviations vanish at walls
F_fixed = functional(x, psi, dpsi, medium, (0, 0))
for _ in range(10):
    eta, slope = random_deviation(x, GAP, thermal, pinned=True)
    assert functional(x, psi + eta, dpsi + slope, medium, (0, 0)) < F_fixed
pinned_values = [functional(*solve_equilibrium(
    medium, GAP + s, wall_potential=psi[-1]), medium, (0, 0))
    for s in (step, -step)]
force_fixed = -(pinned_values[0] - pinned_values[1]) / (2 * step)
assert abs(force_fixed / pressure - 1) < 1e-4

# Sizes of neglected effects
lam = debye_length(medium)
psi_single = 2 * thermal * np.arcsinh(
    SIGMA / np.sqrt(8 * medium.eps * medium.kT * medium.bulk[0]))
far = solve_equilibrium(medium, 60e-9, walls)[1]
assert abs(far[-1] / psi_single - 1) < 1e-5
p_constant_potential = midplane_pressure(
    solve_equilibrium(medium, GAP, wall_potential=psi_single)[1], medium)

ION_DIAMETER, SILICA_EPS_R, RADIUS = 0.66e-9, 3.9, 50e-9
cell = ION_DIAMETER**3
F_crowded = crowded_functional(x, psi, dpsi, medium, walls, cell)
for _ in range(10):
    eta, slope = random_deviation(x, GAP, thermal)
    pair = [crowded_functional(x, psi + s * eta, dpsi + s * slope,
                               medium, walls, cell) for s in (-1, 1)]
    assert sum(pair) < 2 * F_crowded
occupied = cell * n_eq[:, -1].sum()

contact = ION_DIAMETER / 2
bjerrum = E**2 / (4 * np.pi * medium.eps * medium.kT)
contrast = (EPS_R - SILICA_EPS_R) / (EPS_R + SILICA_EPS_R)
image = bjerrum * contrast / (4 * contact) * np.exp(-2 * contact / lam)
coupling = 2 * np.pi * bjerrum**2 * abs(SIGMA) / E
spacing = np.sqrt(E / abs(SIGMA))
index = np.arange(-20, 21)
qx, qy = np.meshgrid(index, index)
q = 2 * np.pi / spacing * np.hypot(qx, qy)
q = q[q > 0]
decay = np.sqrt(q**2 + 1 / lam**2)
modes = (abs(SIGMA) * np.exp(-decay * contact)
         / (medium.eps * decay + SILICA_EPS_R * EPS0 * q))
ripple_rms = np.sqrt(np.sum(modes**2))

wall_field = abs(SIGMA) / medium.eps
DIPOLE, INDEX_SQ = 1.85 * 1e-21 / const.c, 1.78  # 1 debye = 1e-21/c C m
b = 5 * DIPOLE * (INDEX_SQ + 2) / (2 * medium.kT) * wall_field
eps_wall = INDEX_SQ + (EPS_R - INDEX_SQ) * 3 / b * (1 / np.tanh(b) - 1 / b)
HAMAKER = 0.8e-20
attraction = HAMAKER / (6 * np.pi * GAP**3)
T_WARM, EPS_WARM = 323.15, 70.0
warm = make_medium([1, -1], [SALT, SALT], EPS_WARM, T_WARM)
warm_solution = solve_equilibrium(warm, GAP, walls)
F_warm = functional(*warm_solution, warm, walls)


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("temperature", T, "K", 2)
show("relative permittivity of water (rough)", EPS_R, "", 1)
show("1:1 salt concentration", SALT, "mM", 1)
show("gap", GAP * 1e9, "nm", 1)
show("charge on each wall", SIGMA * 100, "uC/cm2", 1)
show("thermal voltage kT/e", thermal * 1e3, "mV")
show("Debye length", lam * 1e9, "nm")
show("wall potential", psi[-1] * 1e3, "mV", 2)
show("midplane potential", psi[len(psi) // 2] * 1e3, "mV", 2)
show("maximum of F = free energy", F_eq * 1e3, "mJ/m2", 4)
show("same free energy", F_eq / medium.kT * 1e-18, "kT/nm2", 4)
for s, value in zip(factors, ray):
    show(f"F at {s:.1f} x equilibrium potential", value * 1e3, "mJ/m2", 4)
show("F change, 10 mV cosine", wave_drop * 1e3, "mJ/m2", 5)
show("  half second variation, field part", wave_field * 1e3, "mJ/m2", 5)
show("  half second variation, ion part", wave_ions * 1e3, "mJ/m2", 5)
show("F found by blind maximisation", F_search * 1e3, "mJ/m2", 4)
show("  largest potential error", search_error * 1e3, "mV", 5)
show("lower bound, parabolic potential", lower * 1e3, "mJ/m2", 4)
show("upper bound, uniform ions", upper * 1e3, "mJ/m2", 4)
show("G at equilibrium", G_eq * 1e3, "mJ/m2", 4)
show("charging work", charging * 1e3, "mJ/m2", 4)
show("midplane osmotic pressure", pressure / 1e3, "kPa")
show("-dF/dgap at fixed charge", force / 1e3, "kPa")
show("-dF/dgap at fixed potential", force_fixed / 1e3, "kPa")
show("maximum of F at fixed potential", F_fixed * 1e3, "mJ/m2", 4)
show("single-wall potential", psi_single * 1e3, "mV", 2)
show("pressure if that potential is held", p_constant_potential / 1e3, "kPa")
show("hydrated ion diameter (rough)", ION_DIAMETER * 1e9, "nm", 2)
show("surface charge spacing", spacing * 1e9, "nm", 2)
show("rms ripple at ion contact (linear estimate)", ripple_rms * 1e3, "mV", 1)
show("silica relative permittivity (rough)", SILICA_EPS_R, "", 1)
show("image repulsion at ion contact, bulk screening", image, "kT", 2)
show("lattice sites filled by ions at wall", occupied * 100, "%", 2)
show("lattice-gas crowding shift of F (estimate)", (F_crowded / F_eq - 1) * 100, "%", 2)
show("wall field", wall_field / 1e8, "MV/cm")
show("Booth permittivity drop at wall", (1 - eps_wall / EPS_R) * 100, "%", 2)
show("ion correlation coupling parameter", coupling, "", 2)
show("abrasive radius (rough)", RADIUS * 1e9, "nm", 0)
show("Debye length / abrasive radius", lam / RADIUS * 100, "%", 1)
show("Hamaker constant (rough)", HAMAKER * 1e21, "zJ", 1)
show("van der Waals attraction, unscreened, unretarded", attraction / 1e3, "kPa", 2)
show("warm slurry temperature", T_WARM, "K", 2)
show("warm relative permittivity (rough)", EPS_WARM, "", 1)
show("warm free energy", F_warm * 1e3, "mJ/m2", 4)
show("warm pressure", midplane_pressure(warm_solution[1], warm) / 1e3, "kPa")
print("tests ok")
```

Running it gives:

```
temperature: 298.15 K
relative permittivity of water (rough): 78.4
1:1 salt concentration: 10.0 mM
gap: 10.0 nm
charge on each wall: -2.0 uC/cm2
thermal voltage kT/e: 25.693 mV
Debye length: 3.040 nm
wall potential: -68.30 mV
midplane potential: -21.19 mV
maximum of F = free energy: 1.5572 mJ/m2
same free energy: 0.3783 kT/nm2
F at 0.0 x equilibrium potential: 0.0000 mJ/m2
F at 0.5 x equilibrium potential: 1.1045 mJ/m2
F at 1.0 x equilibrium potential: 1.5572 mJ/m2
F at 1.5 x equilibrium potential: 0.8071 mJ/m2
F at 2.0 x equilibrium potential: -2.8588 mJ/m2
F change, 10 mV cosine: -0.12476 mJ/m2
  half second variation, field part: -0.06851 mJ/m2
  half second variation, ion part: -0.05227 mJ/m2
F found by blind maximisation: 1.5572 mJ/m2
  largest potential error: 0.00030 mV
lower bound, parabolic potential: 1.3843 mJ/m2
upper bound, uniform ions: 1.8318 mJ/m2
G at equilibrium: 1.5572 mJ/m2
charging work: 1.5572 mJ/m2
midplane osmotic pressure: 17.846 kPa
-dF/dgap at fixed charge: 17.846 kPa
-dF/dgap at fixed potential: 17.846 kPa
maximum of F at fixed potential: -1.1748 mJ/m2
single-wall potential: -66.96 mV
pressure if that potential is held: 17.334 kPa
hydrated ion diameter (rough): 0.66 nm
surface charge spacing: 2.83 nm
rms ripple at ion contact (linear estimate): 14.0 mV
silica relative permittivity (rough): 3.9
image repulsion at ion contact, bulk screening: 0.39 kT
lattice sites filled by ions at wall: 2.48 %
lattice-gas crowding shift of F (estimate): 0.20 %
wall field: 0.288 MV/cm
Booth permittivity drop at wall: 1.07 %
ion correlation coupling parameter: 0.40
abrasive radius (rough): 50 nm
Debye length / abrasive radius: 6.1 %
Hamaker constant (rough): 8.0 zJ
van der Waals attraction, unscreened, unretarded: 0.42 kPa
warm slurry temperature: 323.15 K
warm relative permittivity (rough): 70.0
warm free energy: 1.7056 mJ/m2
warm pressure: 18.633 kPa
tests ok
```
